**One-eighth-power deepening of a leaking triple junction**

The program tests the mean depth ℓ_j/Γ(9/8) of a fast triple junction, where ℓ_j = √(Λℓ_b) grows as t^(1/8). Here ℓ_b is the Fisher depth scale of the boundaries and Λ = D_j A/(3D_b δ), with D_j and D_b the junction and boundary diffusivities, A the junction cross-section and δ the boundary width. An implicit finite-volume calculation resolves junction, boundary and grain in time, and the program asserts that its depth, profile and exponent agree with the derived law within stated tolerances. It also asserts that removing grain loss changes the exponent to about 1/4, and that a fuller transform solution has the predicted powers of the three diffusivities. All these solutions take facets much wider than ℓ_b; the 1000 nm facet width enters only the printed estimate of leak reduction. For the model barrier at 10^5 s, the law then gives 1724 nm, the finite-volume calculation 1726 nm and the transform solution 1729 nm. The finite-volume figure carries a numerical error of about 3 nm, so its closeness to the law is partly fortuitous. For silver, with rough diffusivities, a liquid-like junction ceiling held the same at all temperatures and the same assumption of wide facets, the smallest local exponent rises from about 0.14 at 400 K to about 0.25 at 700 K. The 400 K minimum is reached only after about 3×10^11 s, so these inputs give no accessible one-eighth regime. The printed times of the smallest exponents are points of a quarter-decade search grid and are only approximate.

## Program and output

```python
"""
Result under test: a fast triple junction that leaks into three grain
boundaries, which themselves leak into the grains, has mean depth
    integral (c/c0) dz = l_j / Gamma(9/8),  l_j = sqrt(Lam*l_b) ~ t^(1/8),
    l_b = sqrt(Db*delta*sqrt(D*t)/(2*D)),  Lam = Dj*A/(3*Db*delta),
for t >> delta^2/(4D), sqrt(D*t) << l_b << Lam and boundary facets
much wider than l_b.
D, Db, Dj: diffusivities of grain, boundary, junction (nm^2/s internally);
delta: boundary width (nm); A = delta^2: junction cross-section (nm^2);
x: distance from junction in the boundary; y: distance into the grain;
z: depth below the surface, which is held at concentration c0.
The finite-volume calculation resolves x, y, z and time directly.
Grain diffusion is taken normal to the boundary only.
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.sparse import diags, kron, csc_matrix
from scipy.sparse.linalg import spsolve

CM2 = 1.0e14                     # nm^2 in one cm^2
delta = 0.5
A = delta**2
D, Db, Dj = 1e-17 * CM2, 1e-13 * CM2, 1e-8 * CM2
t_main = 1.0e5
facet = 1000.0


def scales(t, D, Db, Dj):
    lb = math.sqrt(Db * delta * math.sqrt(D * t) / (2 * D))
    lam = Dj * A / (3 * Db * delta)
    return lb, lam, math.sqrt(lam * lb)


# ---------- direct finite-volume calculation in time ----------
def grid(first, last, count):
    """Geometric nodes from 0 to last, with control widths and stiffness."""
    r = brentq(lambda q: first * (q**count - 1) / (q - 1) - last, 1.001, 3)
    h = first * r**np.arange(count)
    nodes = np.concatenate(([0.0], np.cumsum(h)))
    width = np.zeros(count + 1)
    width[:-1] += h / 2
    width[1:] += h / 2
    main = np.zeros(count + 1)
    main[:-1] += 1 / h
    main[1:] += 1 / h
    stiff = np.diag(main) - np.diag(1 / h, 1) - np.diag(1 / h, -1)
    return nodes, width, stiff


def simulate(D_grain, t_end):
    """Backward Euler; grain unknowns are eliminated exactly each step."""
    z, vz, kz = grid(2.0, 25000.0, 45)
    x, vx, kx = grid(0.5, 2500.0, 40)
    y, vy, ky = grid(0.05, 120.0, 35)
    junction = np.zeros(len(x))
    junction[0] = A / 3          # one third of the junction per boundary
    z_cond = Db * delta * vx + Dj * junction
    static = (kron(csc_matrix(Db * delta * kx), diags(vz[1:]))
              + kron(diags(z_cond), csc_matrix(kz[1:, 1:]))).tocsc()
    source = -np.kron(z_cond, kz[1:, 0])
    half_cell = 2 * vy[0] if D_grain > 0 else 0.0
    storage = np.kron((delta + half_cell) * vx + junction, vz[1:])
    area = np.kron(vx, vz[1:])
    leak = 2 * D_grain / y[1]
    conc = np.zeros(len(area))
    grain = np.zeros((len(y) - 1, len(area)))
    n_steps = int(round(30 * (math.log10(t_end) + 2))) + 1
    times = 10**np.linspace(-2, math.log10(t_end), n_steps)
    depths, t_old = [], 0.0
    for t in times:
        dt = t - t_old
        band = np.zeros((3, len(y) - 1))
        band[1] = vy[1:] / dt + D_grain * np.diag(ky)[1:]
        off = D_grain * np.diag(ky, 1)[1:]
        band[0, 1:] = off
        band[2, :-1] = off
        unit = np.zeros((len(y) - 1, 1))
        unit[0, 0] = D_grain / y[1]
        rhs = np.hstack((grain * (vy[1:] / dt)[:, None], unit))
        sol = solve_banded((1, 1), band, rhs)
        past, gain = sol[:, :-1], sol[:, -1]
        matrix = static + diags(storage / dt + area * leak * (1 - gain[0]))
        vector = storage / dt * conc + source + area * leak * past[0]
        conc = spsolve(matrix.tocsc(), vector)
        grain = past + gain[:, None] * conc[None, :]
        profile = np.concatenate(([1.0], conc[:len(z) - 1]))
        depths.append(float(vz @ profile))
        t_old = t
    return times, np.array(depths), z, profile


# ---------- fuller transform solution, with boundary z-diffusion ----------
def stehfest_weights(n):
    out = []
    for k in range(1, n + 1):
        total = 0.0
        for j in range((k + 1) // 2, min(k, n // 2) + 1):
            total += (j**(n // 2) * math.factorial(2 * j)
                      / (math.factorial(n // 2 - j) * math.factorial(j)
                         * math.factorial(j - 1) * math.factorial(k - j)
                         * math.factorial(2 * j - k)))
        out.append((-1)**(k + n // 2) * total)
    return out


WEIGHTS = stehfest_weights(12)


def depth_transform(s, D, Db, Dj):
    lam = Dj * A / (3 * Db * delta)
    store = s * A / (3 * Db * delta)
    kap = math.sqrt((s * delta + 2 * math.sqrt(D * s)) / (Db * delta))
    mu = math.sqrt(kap / lam)
    low = math.log(min(mu, kap)) - 32
    high = math.log(max(mu, kap, 1 / lam)) + 14
    v = np.arange(low, high, 0.1)
    k = np.exp(v)
    root = np.sqrt(k**2 + kap**2)
    f = k * (lam * kap**2 - store) / (root**2 * (lam * k**2 + root + store))
    return (1 / kap + 2 / math.pi * 0.1 * f.sum()) / s


def full_depth(t, D, Db, Dj):
    b = math.log(2) / t
    return b * sum(w * depth_transform((i + 1) * b, D, Db, Dj)
                   for i, w in enumerate(WEIGHTS))


def exponent(t, D, Db, Dj):
    q = math.exp(0.3)
    return math.log(full_depth(t * q, D, Db, Dj)
                    / full_depth(t / q, D, Db, Dj)) / 0.6


def smallest_exponent(D, Db, Dj):
    t0 = delta**2 / (4 * D)
    return min((exponent(t0 * 10**p, D, Db, Dj), t0 * 10**p)
               for p in np.linspace(-1, 10, 45))


# ---------- similarity profile as a series ----------
mp.mp.dps = 60
COEF = [(-1)**n * mp.rgamma(1 - mp.mpf(n) / 8) / mp.factorial(n)
        for n in range(400)]


def similarity(eta):
    total = mp.mpf(0)
    for c in reversed(COEF):
        total = total * eta + c
    return total


series_mean = mp.quad(similarity, [0, 5, 30], maxdegree=5)
assert abs(series_mean - 1 / mp.gamma(mp.mpf(9) / 8)) < 1e-8

# ---------- tests on the example ----------
lb, lam, lj = scales(t_main, D, Db, Dj)
t0 = delta**2 / (4 * D)
lb0 = scales(t0, D, Db, Dj)[0]
t_close = t_main * (lam / lb)**4
law = lj / math.gamma(9 / 8)
fisher = math.pi**0.125 * lj

times, sim, z_nodes, profile = simulate(D, t_main)
sim4, sim5 = sim[-31], sim[-1]
sim_exp = math.log10(sim5 / sim4)
full4, full5 = (full_depth(t, D, Db, Dj) for t in (1e4, 1e5))
assert abs(times[-31] / 1e4 - 1) < 1e-9
# 2 percent covers the grid and first-order time-stepping errors
assert abs(sim4 / full4 - 1) < 0.02 and abs(sim5 / full5 - 1) < 0.02
# 3 percent covers finite-time storage and grid errors
assert abs(sim5 / law - 1) < 0.03
assert abs(sim_exp - 1 / 8) < 0.012
assert 1.05 < fisher / sim5 < 1.13

etas = (0.5, 1.0, 2.0)
series_c = [float(similarity(mp.mpf(e))) for e in etas]
sim_c = [math.exp(np.interp(e * lj, z_nodes,
                            np.log(np.maximum(profile, 1e-300))))
         for e in etas]
assert max(abs(a - b) for a, b in zip(series_c, sim_c)) < 0.02

_, sealed, _, _ = simulate(0.0, 1e4)
sealed_exp = math.log10(sealed[-1] / sealed[-31])
assert abs(sealed_exp - 1 / 4) < 0.02

early_exp = exponent(t0 / 100, D, Db, Dj)
main_exp = exponent(t_main, D, Db, Dj)
late_exp = exponent(t_close * 1e8, D, Db, Dj)
min_exp, t_min = smallest_exponent(D, Db, Dj)
assert abs(late_exp - 1 / 4) < 0.01
assert min_exp < 0.135

powers = []
for which in range(3):
    up, down = [D, Db, Dj], [D, Db, Dj]
    up[which] *= 1.2
    down[which] /= 1.2
    powers.append(math.log(full_depth(t_main, *up)
                           / full_depth(t_main, *down))
                  / (2 * math.log(1.2)))
assert np.allclose(powers, [-1 / 8, -1 / 4, 1 / 2], atol=0.02)
growth = full_depth(256e4, D, Db, Dj) / full4
assert abs(growth - 2) < 0.15

# ---------- sizes of neglected effects ----------
halo = math.sqrt(D * t_main)
direct = (2 * math.pi * D / math.log(halo / delta)) / (3 * Db * delta / lb)
facet_loss = 1 - math.tanh(facet / (2 * lb))

print(f"Grain diffusivity D = {D/CM2:.1e} cm2/s")
print(f"Boundary diffusivity Db = {Db/CM2:.1e} cm2/s")
print(f"Junction diffusivity Dj (assumed) = {Dj/CM2:.1e} cm2/s")
print(f"Boundary width = {delta:.2f} nm; junction area = {A:.2f} nm2")
print(f"Example time = {t_main:.1e} s = {t_main/3600:.1f} h")
print(f"Onset time t0 = {t0:.1f} s")
print(f"Boundary scale at t0 = {lb0:.1f} nm")
print(f"Grain scale sqrt(Dt) = {halo:.2f} nm")
print(f"Boundary scale l_b = {lb:.1f} nm")
print(f"Junction supply length Lam = {lam:.0f} nm")
print(f"Junction scale l_j = {lj:.0f} nm")
print(f"Time when l_b = Lam: {t_close:.2e} s")
print(f"1/Gamma(9/8) = {1/math.gamma(9/8):.4f} (dimensionless)")
print(f"Series mean depth / l_j = {float(series_mean):.4f}")
print(f"Mean depth, one-eighth law = {law:.0f} nm = {law/1000:.3f} um")
print(f"Mean depth, finite volume = {sim5:.0f} nm")
print(f"Mean depth, fuller transform = {full5:.0f} nm")
print(f"Frozen Fisher depth = {fisher:.0f} nm")
print(f"Frozen Fisher / finite volume = {fisher/sim5:.3f}")
print(f"Finite-volume depth at 1e4 s = {sim4:.0f} nm")
print(f"Finite-volume exponent, 1e4-1e5 s = {sim_exp:.4f}")
print(f"Exponent without grain loss, 1e3-1e4 s = {sealed_exp:.4f}")
for e, a, b in zip(etas, series_c, sim_c):
    print(f"c/c0 at z/l_j={e:.1f}: series {a:.4f}, finite volume {b:.4f}")
print(f"Local exponent at t0/100 = {early_exp:.4f}")
print(f"Local exponent at example time = {main_exp:.4f}")
print(f"Smallest local exponent = {min_exp:.4f} at {t_min:.1e} s")
print(f"Local exponent long after window = {late_exp:.4f}")
print(f"Depth power of D = {powers[0]:.3f}")
print(f"Depth power of Db = {powers[1]:.3f}")
print(f"Depth power of Dj = {powers[2]:.3f}")
print(f"Depth ratio for 256 times longer (from 1e4 s) = {growth:.3f}")
print(f"Boundary storage ratio sqrt(t0/t) = {math.sqrt(t0/t_main):.3f}")
print(f"Grain-halo overlap ratio sqrt(Dt)/l_b = {halo/lb:.3f}")
print(f"Direct junction-grain loss ratio (estimate) = {direct:.3f}")
print(f"Direct surface supply ratio l_b/Lam = {lb/lam:.4f}")
print(f"Facet width = {facet:.0f} nm; leak reduction = {facet_loss:.4f}")

# ---------- silver: rough Arrhenius values, generous junction ceiling ------
kB = constants.k / constants.e
pre_g, en_g, pre_b, en_b, ceiling = 0.5, 1.9, 0.1, 0.9, 3e-5
print(f"Ag grain (rough): {pre_g} cm2/s, {en_g} eV")
print(f"Ag boundary (rough): {pre_b} cm2/s, {en_b} eV")
print(f"Ag junction ceiling (rough, liquid-like) = {ceiling:.0e} cm2/s")
for T in (400, 500, 600, 700):
    Dg = pre_g * math.exp(-en_g / (kB * T)) * CM2
    Dbb = pre_b * math.exp(-en_b / (kB * T)) * CM2
    start = delta**2 / (4 * Dg)
    b_start, supply, _ = scales(start, Dg, Dbb, ceiling * CM2)
    low_exp, low_t = smallest_exponent(Dg, Dbb, ceiling * CM2)
    print(f"Ag {T} K: D={Dg/CM2:.1e}, Db={Dbb/CM2:.1e} cm2/s, "
          f"t0={start:.1e} s")
    print(f"  Lam/l_b(t0)={supply/b_start:.2f}, "
          f"min exponent={low_exp:.3f} at {low_t:.1e} s")
assert low_exp > 0.2             # hottest case: no one-eighth regime

print("PASS")
```

Printed output:

```
Grain diffusivity D = 1.0e-17 cm2/s
Boundary diffusivity Db = 1.0e-13 cm2/s
Junction diffusivity Dj (assumed) = 1.0e-08 cm2/s
Boundary width = 0.50 nm; junction area = 0.25 nm2
Example time = 1.0e+05 s = 27.8 h
Onset time t0 = 62.5 s
Boundary scale at t0 = 25.0 nm
Grain scale sqrt(Dt) = 10.00 nm
Boundary scale l_b = 158.1 nm
Junction supply length Lam = 16667 nm
Junction scale l_j = 1623 nm
Time when l_b = Lam: 1.23e+13 s
1/Gamma(9/8) = 1.0619 (dimensionless)
Series mean depth / l_j = 1.0619
Mean depth, one-eighth law = 1724 nm = 1.724 um
Mean depth, finite volume = 1726 nm
Mean depth, fuller transform = 1729 nm
Frozen Fisher depth = 1873 nm
Frozen Fisher / finite volume = 1.085
Finite-volume depth at 1e4 s = 1279 nm
Finite-volume exponent, 1e4-1e5 s = 0.1303
Exponent without grain loss, 1e3-1e4 s = 0.2540
c/c0 at z/l_j=0.5: series 0.6300, finite volume 0.6310
c/c0 at z/l_j=1.0: series 0.3945, finite volume 0.3934
c/c0 at z/l_j=2.0: series 0.1521, finite volume 0.1501
Local exponent at t0/100 = 0.2508
Local exponent at example time = 0.1288
Smallest local exponent = 0.1284 at 3.5e+05 s
Local exponent long after window = 0.2486
Depth power of D = -0.125
Depth power of Db = -0.240
Depth power of Dj = 0.493
Depth ratio for 256 times longer (from 1e4 s) = 2.048
Boundary storage ratio sqrt(t0/t) = 0.025
Grain-halo overlap ratio sqrt(Dt)/l_b = 0.063
Direct junction-grain loss ratio (estimate) = 0.022
Direct surface supply ratio l_b/Lam = 0.0095
Facet width = 1000 nm; leak reduction = 0.0036
Ag grain (rough): 0.5 cm2/s, 1.9 eV
Ag boundary (rough): 0.1 cm2/s, 0.9 eV
Ag junction ceiling (rough, liquid-like) = 3e-05 cm2/s
Ag 400 K: D=5.8e-25, Db=4.6e-13 cm2/s, t0=1.1e+09 s
  Lam/l_b(t0)=49.01, min exponent=0.143 at 3.4e+11 s
Ag 500 K: D=3.5e-20, Db=8.5e-11 cm2/s, t0=1.8e+04 s
  Lam/l_b(t0)=4.81, min exponent=0.188 at 1.0e+06 s
Ag 600 K: D=5.5e-17, Db=2.8e-09 cm2/s, t0=1.1e+01 s
  Lam/l_b(t0)=1.02, min exponent=0.233 at 2.0e+03 s
Ag 700 K: D=1.0e-14, Db=3.3e-08 cm2/s, t0=6.0e-02 s
  Lam/l_b(t0)=0.34, min exponent=0.247 at 3.4e+02 s
PASS
```
